**Desorption peaks from a repulsive square-lattice layer**

The program compares first-order desorption in random mixing and in quasi-chemical theory, with coverage \(\theta\), pair repulsion \(w\), isolated-atom barrier \(E_0\) and rate \(R=-d\theta/dT\). It asserts the activity form of the rate by enumerating a 4×4 torus, and the quasi-chemical formula by a Bethe-lattice recursion. It also asserts the curvature formulas against integrated traces, and a single random-mixing peak for seven parameter sets. For \(E_0=2.5\) eV and \(w=0.20\) eV, random mixing peaks at 628.5 K and quasi-chemical theory at 586.0 and 840.5 K. Strips of width eight give 612.0 and 816.5 K. Adding second-neighbour repulsion at the dipolar ratio, without the longer-ranged dipolar tail, gives four peaks in the width-eight strip, so two peaks are not guaranteed once repulsion reaches beyond nearest neighbours.

## Verification by program

```python
"""Thermal desorption from a square lattice with nearest-neighbour repulsion.

Result under test: for first-order desorption under linear heating, random
mixing gives one rate maximum for any repulsion w (positive barrier), while
quasi-chemical theory gives two when w is large enough.
Symbols: theta coverage, T temperature (K), w pair repulsion (eV), x = w/kT,
R = -d theta/dT (1/K), barrier E0 (eV) of an isolated atom, nu prefactor (1/s).
Each model supplies ln F, where the rate is nu*theta*exp(-E0/kT)*F.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq
from scipy.signal import find_peaks

K = k_joule / charge          # eV/K
BARRIER, NU, W, HEAT = 2.5, 1e13, 0.20, 1.0
T_START, T_END = 400.0, 1000.0


def random_mixing(theta, T, w):
    return 4 * w * theta / (K * T)


def random_average(theta, T, w):
    """Rate averaged over randomly placed neighbours."""
    return 4 * np.log(1 + theta * np.expm1(w / (K * T)))


def neighbour_occupancy(theta, x):
    """Quasi-chemical chance that a neighbour of an atom is occupied."""
    b = np.sqrt(1 - 4 * theta * (1 - theta) * (1 - np.exp(-x)))
    return 1 - 2 * (1 - theta) / (1 + b)


def quasi_chemical(theta, T, w, kept=0.0):
    """kept: share of the repulsion still felt in the transition state."""
    x = w / (K * T)
    q = neighbour_occupancy(theta, x)
    return 4 * np.log(1 + q * np.expm1((1 - kept) * x))


def sublattice_mean_field(theta, T, w):
    """Mean field with two sublattices of coverage theta+d and theta-d."""
    x = w / (K * T)
    if not 1e-6 < theta < 1 - 1e-6:
        return 4 * x * theta
    top = min(theta, 1 - theta)

    def balance(d):
        ratio = (theta + d) * (1 - theta + d) / ((theta - d) * (1 - theta - d))
        return np.log(ratio) - 8 * x * d

    low = 1e-4 * top
    if balance(low) >= 0:
        return 4 * x * theta
    d = brentq(balance, low, top * (1 - 1e-13), xtol=1e-15)
    a, c = theta + d, theta - d
    return np.log((a * np.exp(4 * x * c) + c * np.exp(4 * x * a)) / (2 * theta))


def desorb(model, w, barrier=BARRIER, nu=NU, rtol=1e-8):
    temps = np.arange(T_START, T_END + 0.25, 0.5)

    def loss(T, theta):
        return nu / HEAT * theta * np.exp(-barrier / (K * T) + model(theta, T, w))

    sol = solve_ivp(lambda T, y: [-loss(T, y[0])], (T_START, T_END), [1.0],
                    method="LSODA", t_eval=temps, rtol=rtol, atol=1e-11,
                    max_step=5.0)
    assert sol.success
    theta = sol.y[0]
    R = np.array([loss(T, th) for T, th in zip(temps, theta)])
    return temps, theta, R


def peaks(R, share=0.01):
    return find_peaks(R, prominence=share * R.max())[0]


def width_at_half(temps, R):
    inside = temps[R > R.max() / 2]
    return inside[-1] - inside[0]


def strip_isotherm(width, ratio2=0.0):
    """Coverage of an endless periodic strip by transfer matrix.
    ratio2: second-neighbour repulsion divided by w. Only states symmetric
    under rotation and reflection of the ring enter the leading vector."""
    states = np.arange(2 ** width)
    bits = (states[:, None] >> np.arange(width)) & 1
    powers = 1 << np.arange(width)
    images = [np.roll(a, s, axis=1) @ powers
              for a in (bits, bits[:, ::-1]) for s in range(width)]
    classes, index = np.unique(np.min(images, axis=0), return_inverse=True)
    U = np.zeros((len(states), len(classes)))
    U[states, index.ravel()] = 1
    U /= np.sqrt(U.sum(axis=0))
    number = bits.sum(axis=1)[classes]
    ring = (bits * np.roll(bits, 1, axis=1)).sum(axis=1)[classes]
    diagonal = np.roll(bits, 1, axis=1) + np.roll(bits, -1, axis=1)
    links = bits @ bits.T + ratio2 * (bits @ diagonal.T)

    def coverage(x, log_activity):
        M = U.T @ np.exp(-x * links) @ U
        half = (np.asarray(log_activity)[:, None] * number - x * ring) / 2
        half = half - half.max(axis=1, keepdims=True)
        mats = np.exp(half[:, :, None] + half[:, None, :]) * M
        lead = np.linalg.eigh(mats)[1][:, :, -1]
        return (lead ** 2) @ number / width

    return coverage


def strip_model(width, ratio2=0.0):
    """Tabulate ln F = ln[activity*(1-theta)/theta] for repulsion W."""
    coverage = strip_isotherm(width, ratio2)
    nodes = np.arange(T_START, T_END + 1, 12.5)
    u = np.linspace(-1, 1, 1201)
    grid = 0.5 + 0.5 * u ** 3
    rows = []
    for T in nodes:
        x = W / (K * T)
        full = 4 * x * (1 + ratio2)
        m = np.linspace(-10, full + 10, 221)
        cov = coverage(x, m)
        rising = np.maximum.accumulate(cov)
        keep = np.concatenate([[True], np.diff(rising) > 1e-9])
        cov, m = cov[keep], m[keep]
        value = m + np.log((1 - cov) / cov)
        curve = PchipInterpolator(np.concatenate([[0], cov, [1]]),
                                  np.concatenate([[0], value, [full]]))
        rows.append(T * curve(grid))

    def model(theta, T, w):
        assert w == W
        j = min(int((T - nodes[0]) / 12.5), len(nodes) - 2)
        f = (T - nodes[j]) / 12.5
        low = np.interp(theta, grid, rows[j])
        high = np.interp(theta, grid, rows[j + 1])
        return ((1 - f) * low + f * high) / T

    return model


# Rate identity: enumerate every configuration of a 4 x 4 torus
codes = np.arange(2 ** 16)
torus = ((codes[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
count = torus.sum(axis=(1, 2))
pairs = sum((torus * np.roll(torus, 1, axis=a)).sum(axis=(1, 2)) for a in (1, 2))
site = torus[:, 0, 0]
around = torus[:, 1, 0] + torus[:, 3, 0] + torus[:, 0, 1] + torus[:, 0, 3]
for x, m in ((2.5, 4.0), (1.0, 0.5)):
    weight = np.exp(m * count - x * pairs)
    direct = np.sum(weight * site * np.exp(x * around))
    assert np.isclose(direct, np.exp(m) * np.sum(weight * (1 - site)), rtol=1e-10)

# Transfer matrix against enumeration where correlations are short
weight = np.exp(-0.5 * count - 0.5 * pairs)
torus_cov = np.sum(weight * count) / np.sum(weight) / 16
strip8 = strip_isotherm(8)
assert abs(strip8(0.5, [-0.5])[0] - torus_cov) < 2e-3
assert abs(strip8(3.0, [6.0])[0] - 0.5) < 1e-8

# Quasi-chemical closed form against the Bethe-lattice recursion
for x in (0.7, 2.0, 3.5):
    for m in (-1.0, 1.5 * x, 3.0 * x, 4 * x + 1):
        def message(h):
            return np.log1p(np.exp(h - x)) - np.log1p(np.exp(h))
        h = brentq(lambda h: m + 3 * message(h) - h, -60, 60, xtol=1e-13)
        odds = np.exp(m + 4 * message(h))
        theta = odds / (1 + odds)
        target = m - np.log(odds)
        b = np.sqrt(1 - 4 * theta * (1 - theta) * (1 - np.exp(-x)))
        closed = 4 * np.log(2 * (1 - theta) / (b + 1 - 2 * theta))
        assert abs(closed - target) < 1e-7
        assert abs(quasi_chemical(theta, 700.0, x * K * 700.0) - target) < 1e-7

# Strong-repulsion limits on both sides of half coverage
w_big = 12 * K * 700.0
assert abs(quasi_chemical(0.8, 700.0, w_big) - 4 * (12 + np.log(0.6 / 0.8))) < 1e-3
assert abs(quasi_chemical(0.3, 700.0, w_big) - 4 * np.log(0.7 / 0.4)) < 1e-3


def coverage_slope(model, theta, T, w):
    h = 1e-5
    up = np.log(theta + h) + model(theta + h, T, w)
    down = np.log(theta - h) + model(theta - h, T, w)
    return (up - down) / (2 * h)


def local_barrier(model, theta, T, w):
    h = 0.01
    change = (model(theta, T + h, w) - model(theta, T - h, w)) / (2 * h)
    return BARRIER + K * T ** 2 * change


def traced_curvature(model, theta, T, w):
    """Choose the prefactor that makes (theta, T) stationary, integrate the
    rate equation to both sides, and return T^2 (ln R)'' by differences."""
    def log_rate(th, t):
        return np.log(th) - BARRIER / (K * t) + model(th, t, w)
    R0 = local_barrier(model, theta, T, w) / (K * T ** 2)
    R0 /= coverage_slope(model, theta, T, w)
    shift = np.log(R0) - log_rate(theta, T)
    ends = []
    for step in (-2.0, 2.0):
        sol = solve_ivp(lambda t, y: [-np.exp(shift + log_rate(y[0], t))],
                        (T, T + step), [theta], method="DOP853",
                        rtol=1e-12, atol=1e-14)
        ends.append(shift + log_rate(sol.y[0, -1], T + step))
    return T ** 2 * (ends[0] + ends[1] - 2 * np.log(R0)) / 4.0


def half_slope(x):
    return 2 + 8 * np.expm1(x / 2)


def half_curvature(x, eps):
    S = half_slope(x)
    return 2 * eps * (4 * x * np.exp(x / 2) / S - 1) - 4 * eps ** 2 / S ** 2


for theta, T, w in ((0.6, 700.0, 0.2), (0.3, 800.0, 0.1)):
    eps = (BARRIER - 4 * w * theta) / (K * T)
    s = 1 + 4 * w * theta / (K * T)
    formula = -2 * eps / s - eps ** 2 / s ** 2
    assert np.isclose(traced_curvature(random_mixing, theta, T, w), formula, rtol=1e-2)
T_REF = 730.0
curvatures = []
for w in (0.08, W):
    x, eps = w / (K * T_REF), (BARRIER - 2 * w) / (K * T_REF)
    traced = traced_curvature(quasi_chemical, 0.5, T_REF, w)
    assert np.isclose(traced, half_curvature(x, eps), rtol=1e-2)
    assert np.isclose(coverage_slope(quasi_chemical, 0.5, T_REF, w),
                      half_slope(x), rtol=1e-5)
    curvatures.append(traced)
assert curvatures[0] < 0 < curvatures[1]

# Random mixing: one maximum whatever the repulsion
for w, barrier, nu in ((0, 2.5, 1e13), (0.05, 2.5, 1e13), (0.1, 2.5, 1e13),
                       (0.2, 2.5, 1e13), (0.3, 2.5, 1e13),
                       (0.1, 3.0, 1e15), (0.3, 3.0, 1e15)):
    assert len(peaks(desorb(random_mixing, w, barrier, nu)[2], 1e-4)) == 1

# Desorption curves of the worked example
temps, cov_free, R_free = desorb(random_mixing, 0.0)
_, cov_rm, R_rm = desorb(random_mixing, W)
_, cov_qc, R_qc = desorb(quasi_chemical, W)
for cov, R in ((cov_free, R_free), (cov_rm, R_rm), (cov_qc, R_qc)):
    area = np.sum((R[1:] + R[:-1]) / 2 * np.diff(temps))
    assert abs(area - 1) < 1e-3 and abs(cov[-1]) < 1e-6
top_qc = peaks(R_qc)
assert len(top_qc) == 2
dip = top_qc[0] + np.argmin(R_qc[top_qc[0]:top_qc[1]])
top_rm, top_free = np.argmax(R_rm), np.argmax(R_free)

# Threshold repulsion for two quasi-chemical maxima
low, high = 0.05, W
assert len(peaks(desorb(quasi_chemical, low)[2], 1e-4)) == 1
for _ in range(10):
    middle = (low + high) / 2
    if len(peaks(desorb(quasi_chemical, middle)[2], 1e-4)) >= 2:
        high = middle
    else:
        low = middle
cov_edge = desorb(quasi_chemical, high)[1]
T_half = temps[np.argmin(abs(cov_edge - 0.5))]
x_edge = high / (K * T_half)
eps_edge = (BARRIER - 2 * high) / (K * T_half)
x_local = brentq(lambda x: half_curvature(x, eps_edge), 0.5, 6)

# Controls and neglected effects
R_avg = desorb(random_average, W)[2]
R_sub = desorb(sublattice_mean_field, W, rtol=1e-7)[2]
R_six = desorb(strip_model(6), W, rtol=1e-6)[2]
R_eight = desorb(strip_model(8), W, rtol=1e-6)[2]
dipole = 2 ** -1.5
R_second = desorb(strip_model(8, dipole), W, rtol=1e-6)[2]
R_kept = desorb(lambda th, T, w: quasi_chemical(th, T, w, 0.25), W)[2]
assert len(peaks(R_sub)) >= 2 and len(peaks(R_eight)) >= 2
strip_change = np.max(abs(R_six - R_eight)) / R_eight.max()
assert strip_change < 0.10   # finite strip width


def scaled_gap(width, x):
    """Width over correlation length along the strip at half coverage."""
    states = np.arange(2 ** width)
    bits = (states[:, None] >> np.arange(width)) & 1
    ring = (bits * np.roll(bits, 1, axis=1)).sum(axis=1)
    half = (2 * x * bits.sum(axis=1) - x * ring) / 2
    M = np.exp(half[:, None] + half[None, :] - x * (bits @ bits.T))
    size = np.sort(abs(np.linalg.eigvalsh(M)))
    return width * np.log(size[-1] / size[-2])


x_order = 2 * np.log(1 + np.sqrt(2))
x_cross = brentq(lambda x: scaled_gap(4, x) - scaled_gap(6, x), 1.2, 2.4)
assert abs(x_cross / x_order - 1) < 0.02
hop_limit = min(K * temps[i] * np.log(NU * cov_qc[i] / (100 * R_qc[i] * HEAT))
                for i in top_qc)


def listed(R):
    return ", ".join(f"{temps[i]:.1f}" for i in peaks(R)) + " K"


x_ref = W / (K * T_REF)
print(f"isolated-atom barrier E0: {BARRIER:.2f} eV")
print(f"prefactor: {NU:.1e} 1/s; heating rate: {HEAT:.1f} K/s")
print(f"pair repulsion w: {W:.3f} eV; initial coverage: {cov_qc[0]:.1f}")
print("peaks counted above 1% prominence (threshold search: 0.01%)")
print(f"no repulsion: peak {temps[top_free]:.1f} K")
print(f"no repulsion: full width at half maximum {width_at_half(temps, R_free):.1f} K")
print(f"random mixing: peak {listed(R_rm)}")
print(f"random mixing: peak rate {R_rm[top_rm]:.5f} per K")
print(f"random mixing: coverage at peak {cov_rm[top_rm]:.3f}")
print(f"random mixing: full width at half maximum {width_at_half(temps, R_rm):.1f} K")
print(f"quasi-chemical: peaks {listed(R_qc)}")
print(f"quasi-chemical: separation {temps[top_qc[1]] - temps[top_qc[0]]:.1f} K")
for name, i in (("low peak", top_qc[0]), ("dip", dip), ("high peak", top_qc[1])):
    print(f"quasi-chemical {name}: T {temps[i]:.1f} K, "
          f"R {R_qc[i]:.5f} per K, coverage {cov_qc[i]:.3f}")
print(f"reference temperature: {T_REF:.0f} K; w/kT there: {x_ref:.3f}")
print(f"neighbour occupancy at half coverage, quasi-chemical: "
      f"{neighbour_occupancy(0.5, x_ref):.3f}")
for theta in (0.9, 0.75, 0.5, 0.25, 0.1):
    print(f"barrier at coverage {theta:.2f}: quasi-chemical "
          f"{local_barrier(quasi_chemical, theta, T_REF, W):.3f} eV, random "
          f"{local_barrier(random_mixing, theta, T_REF, W):.3f} eV")
print(f"d ln r/d theta at half coverage: quasi-chemical "
      f"{coverage_slope(quasi_chemical, 0.5, T_REF, W):.2f}, random "
      f"{coverage_slope(random_mixing, 0.5, T_REF, W):.2f}")
print(f"T^2 (ln R)'' for a stationary point at half coverage, w = 0.08 eV: {curvatures[0]:.2f}")
print(f"T^2 (ln R)'' for a stationary point at half coverage, w = {W:.2f} eV: {curvatures[1]:.2f}")
print(f"threshold w for two quasi-chemical peaks: {high:.4f} eV")
print(f"at threshold: half coverage at {T_half:.1f} K, w/kT {x_edge:.3f}")
print(f"local half-coverage criterion: w/kT {x_local:.3f}")
print(f"random neighbours, averaged rate: peaks {listed(R_avg)}")
print(f"two-sublattice mean field: peaks {listed(R_sub)}")
print(f"strip of width 6: peaks {listed(R_six)}")
print(f"strip of width 8: peaks {listed(R_eight)}")
print(f"largest change of R, width 6 to 8: {100 * strip_change:.2f} % of maximum")
print(f"ordering temperature at half coverage: {W / (K * x_order):.0f} K")
print(f"w/kT at ordering: formula {x_order:.4f}, strips {x_cross:.4f}")
print(f"dipolar second-neighbour repulsion: {dipole * W:.4f} eV")
print(f"width 8 with second neighbours: peaks {listed(R_second)}")
print(f"quarter of w kept in transition state: peaks {listed(R_kept)}")
print(f"largest hopping barrier for 100 hop attempts per desorption: {hop_limit:.2f} eV")
print("no test failed")
```

Running it gives:

```
isolated-atom barrier E0: 2.50 eV
prefactor: 1.0e+13 1/s; heating rate: 1.0 K/s
pair repulsion w: 0.200 eV; initial coverage: 1.0
peaks counted above 1% prominence (threshold search: 0.01%)
no repulsion: peak 873.5 K
no repulsion: full width at half maximum 61.5 K
random mixing: peak 628.5 K
random mixing: peak rate 0.00348 per K
random mixing: coverage at peak 0.736
random mixing: full width at half maximum 304.5 K
quasi-chemical: peaks 586.0, 840.5 K
quasi-chemical: separation 254.5 K
quasi-chemical low peak: T 586.0 K, R 0.00625 per K, coverage 0.800
quasi-chemical dip: T 691.0 K, R 0.00144 per K, coverage 0.486
quasi-chemical high peak: T 840.5 K, R 0.00324 per K, coverage 0.153
reference temperature: 730 K; w/kT there: 3.179
neighbour occupancy at half coverage, quasi-chemical: 0.169
barrier at coverage 0.90: quasi-chemical 1.705 eV, random 1.780 eV
barrier at coverage 0.75: quasi-chemical 1.723 eV, random 1.900 eV
barrier at coverage 0.50: quasi-chemical 2.100 eV, random 2.100 eV
barrier at coverage 0.25: quasi-chemical 2.477 eV, random 2.300 eV
barrier at coverage 0.10: quasi-chemical 2.495 eV, random 2.420 eV
d ln r/d theta at half coverage: quasi-chemical 33.22, random 14.72
T^2 (ln R)'' for a stationary point at half coverage, w = 0.08 eV: -62.88
T^2 (ln R)'' for a stationary point at half coverage, w = 0.20 eV: 54.44
threshold w for two quasi-chemical peaks: 0.0934 eV
at threshold: half coverage at 777.0 K, w/kT 1.394
local half-coverage criterion: w/kT 1.880
random neighbours, averaged rate: peaks 598.0 K
two-sublattice mean field: peaks 601.0, 855.5 K
strip of width 6: peaks 610.5, 820.0 K
strip of width 8: peaks 612.0, 816.5 K
largest change of R, width 6 to 8: 3.91 % of maximum
ordering temperature at half coverage: 1317 K
w/kT at ordering: formula 1.7627, strips 1.7484
dipolar second-neighbour repulsion: 0.0707 eV
width 8 with second neighbours: peaks 483.5, 586.5, 729.5, 828.5 K
quarter of w kept in transition state: peaks 653.5, 854.0 K
largest hopping barrier for 100 hop attempts per desorption: 1.52 eV
no test failed
```
